**Striped contacts: averaged conductance against the full solution**

The program tests that a contact with narrow stripes across the current has the resistance R = (Rs L/W) coth(d/L), with L = 1/√(Rs⟨g⟩). Here Rs is the sheet resistance, W and d are the contact width and length, and ⟨g⟩ is the area average of the interface conductance g = 1/ρc. It asserts that the piecewise solution agrees with a separate resistor network, and that the voltage drop, current sharing and conductance identity agree with the derived relations. It also asserts the first-order effect of the front stripe, the second-order shift of the decay constant, and the limits of insulating and very wide stripes. For a 100 nm period the striped contact has 13.30 or 13.71 ohm, depending on which stripe is in front. The averaged conductance gives 13.50 ohm and the averaged resistivity 24.12 ohm. The output also sizes neglected effects. At the sheet resistance and contact resistivities assumed here, the largest of these is a shift of the stripe edges by one depletion width, which is a rough outer estimate for the effect of blurred edges.

## Check in Python

```python
"""
Result under test: a metal-semiconductor contact whose interface conductance
alternates in stripes across the current, with period p much shorter than the
transfer length L, has the resistance of a uniform contact with the
AREA-AVERAGED CONDUCTANCE <g>:
    R = (Rs L / W) coth(d / L),   L = 1 / sqrt(Rs <g>).
Rs: semiconductor sheet resistance (ohm/sq); W, d: contact width and length;
g = 1/rho_c: interface conductance per area; f: area fraction of first stripe.
Internal units: ohm, cm, volt, ampere. The metal is an equipotential.
"""
import numpy as np
from scipy import sparse, constants as sc
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq

NM = 1e-7                       # one nanometre in cm
Rs = 100.0
W = 10000 * NM
d = 5000 * NM
p = 100 * NM
f = 0.5
rho_good, rho_bad = 1e-6, 1e-5  # ohm cm^2
g_good, g_bad = 1 / rho_good, 1 / rho_bad


def segment_matrix(g, width):
    """Maps (V, sheet current per width) at the right end to the left end."""
    k = np.sqrt(Rs * g)
    s = np.sinh(k * width) / k if k > 0 else width
    c = np.cosh(k * width)
    return np.array([[c, Rs * s], [g * s, c]])


def striped_resistance(g1, g2, period, n_periods, frac=0.5):
    """Exact solution of V'' = Rs g(x) V, built up from the closed far end."""
    state = np.array([1.0, 0.0])
    cell = segment_matrix(g1, frac * period) @ segment_matrix(g2, (1 - frac) * period)
    for _ in range(n_periods):
        state = cell @ state
        state = state / state[0]
    return state[0] / state[1] / W


def uniform_resistance(g, length=d):
    k = np.sqrt(Rs * g)
    return Rs / (k * W) / np.tanh(k * length)


def swing(g1, g2, frac):
    return frac * (1 - frac) * (g1 - g2) / (frac * g1 + (1 - frac) * g2)


def edge_corrected(g1, g2, period, frac=0.5):
    """Uniform result with the first-order effect of the front stripe."""
    g = frac * g1 + (1 - frac) * g2
    k = np.sqrt(Rs * g)
    return uniform_resistance(g) * (1 - swing(g1, g2, frac) / 2 * k * period * np.tanh(k * d))


def path_laplacian(n):
    eye = sparse.eye(n, format="csr")
    diff = eye[1:] - eye[:-1]
    return diff.T @ diff


def layer_solve(g_cells, dx, thickness, nz, n_lead):
    """Resistor network for a layer of finite thickness, unit current per width.
    Returns contact resistance (lead removed) and voltages of the top cells."""
    nx = n_lead + len(g_cells)
    dz = thickness / nz
    rho_s = Rs * thickness
    matrix = (dz / (dx * rho_s)) * sparse.kron(path_laplacian(nx), sparse.eye(nz))
    matrix = matrix + (dx / (dz * rho_s)) * sparse.kron(sparse.eye(nx), path_laplacian(nz))
    top = np.zeros((nx, nz))
    top[n_lead:, 0] = dx * g_cells / (1 + g_cells * rho_s * dz / 2)
    source = np.zeros((nx, nz))
    source[0, :] = 1 / nz
    v = spsolve(sparse.csc_matrix(matrix + sparse.diags(top.ravel())), source.ravel())
    v = v.reshape(nx, nz)
    resistance = (v[0].mean() + Rs * dx / 2 - Rs * n_lead * dx) / W
    return resistance, v[n_lead:, 0]


def stripe_cells(dx_nm):
    half = int(round(50 / dx_nm))
    one = np.r_[np.full(half, g_good), np.full(half, g_bad)]
    return np.tile(one, 50)


# ---- averages and exact striped resistance
g_mean = f * g_good + (1 - f) * g_bad
rho_mean = f * rho_good + (1 - f) * rho_bad
L = 1 / np.sqrt(Rs * g_mean)
L_wrong = np.sqrt(rho_mean / Rs)
R_g = uniform_resistance(g_mean)
R_rho = uniform_resistance(1 / rho_mean)
R_good_first = striped_resistance(g_good, g_bad, p, 50)
R_bad_first = striped_resistance(g_bad, g_good, p, 50)
for R in (R_good_first, R_bad_first):
    assert abs(R / R_g - 1) < 0.03
    assert abs(R / R_rho - 1) > 0.3

# ---- independent network solution, voltage profile and current sharing
dx = 2.5 * NM
cells = stripe_cells(2.5)
R_net, v = layer_solve(cells, dx, 1 * NM, 2, 0)
assert abs(R_net / R_good_first - 1) < 1e-4
v_front = R_net * W
n_cell = 40
drop = 1 - 0.5 * (v[n_cell - 1] + v[n_cell]) / v_front
drop_bound = p * Rs / (R_net * W)
assert 0 < drop <= drop_bound
leak = cells * v * dx
assert abs(leak.sum() - 1) < 1e-6
share_first = leak[:n_cell // 2].sum() / leak[:n_cell].sum()
share_all = leak[cells == g_good].sum()
share_formula = f * g_good / g_mean
assert abs(share_first - share_formula) < 0.01
assert abs(share_all - share_formula) < 0.01

# ---- exact identity for the difference between striped and uniform contacts
x = (np.arange(len(cells)) + 0.5) * dx
v0 = np.cosh((d - x) / L) / np.cosh(d / L)
identity = np.sum((cells - g_mean) * v * v0) * dx / v_front
difference = 1 / (R_net * W) - 1 / (R_g * W)
assert abs(identity / difference - 1) < 5e-3

# ---- order of the error when the period is halved
scan = []
for n in (25, 50, 100, 200):
    R = striped_resistance(g_good, g_bad, d / n, n)
    scan.append((d / n, R, R / R_g - 1, R / edge_corrected(g_good, g_bad, d / n) - 1))
for a, b in zip(scan[:-1], scan[1:]):
    assert 1.8 < a[2] / b[2] < 2.2
    assert 3.5 < a[3] / b[3] < 4.5
R_bad_formula = edge_corrected(g_bad, g_good, p)
assert abs(R_bad_first / R_bad_formula - 1) < 2e-3

# ---- insulating bad stripes: the averaged resistivity is infinite
R_ins = striped_resistance(g_good, 0.0, p, 50, 0.2)
R_ins_g = uniform_resistance(0.2 * g_good)
assert abs(R_ins / edge_corrected(g_good, 0.0, p, 0.2) - 1) < 3e-3

# ---- decay constant inside the contact, from the matrix of one period
cell = segment_matrix(g_good, p / 2) @ segment_matrix(g_bad, p / 2)
mu = np.log(np.max(np.linalg.eigvals(cell).real)) / p
decay_shift = 1 - (mu * L) ** 2
decay_formula = (p / L) ** 2 * swing(g_good, g_bad, f) ** 2 / 12
assert abs(decay_shift / decay_formula - 1) < 0.05

# ---- stripes much wider than their own transfer lengths
wide = 40000 * NM
R_wide_good = striped_resistance(g_good, g_bad, wide, 2)
R_wide_bad = striped_resistance(g_bad, g_good, wide, 2)
assert abs(R_wide_good / (np.sqrt(Rs * rho_good) / W) - 1) < 1e-3
assert abs(R_wide_bad / (np.sqrt(Rs * rho_bad) / W) - 1) < 1e-3


def extracted_rho(R):
    """Contact resistivity read from R with the uniform-contact formula."""
    length = brentq(lambda q: Rs * q / W / np.tanh(d / q) - R, 1e-6, 1e-2)
    return Rs * length ** 2


# ---- finite thickness of the semiconductor layer, two meshes
thick = 100 * NM
two_d = {}
for step, nz in ((5.0, 20), (2.5, 40)):
    g_cells = stripe_cells(step)
    n_lead = int(round(500 / step))
    R_s2, _ = layer_solve(g_cells, step * NM, thick, nz, n_lead)
    R_u2, _ = layer_solve(np.full(len(g_cells), g_mean), step * NM, thick, nz, n_lead)
    two_d[step] = (R_s2, R_u2)
R_s2, R_u2 = two_d[2.5]
mesh_shift = max(abs(two_d[5.0][i] - two_d[2.5][i]) for i in (0, 1))
assert mesh_shift < 1e-3 * R_u2
assert abs(R_s2 / R_u2 - 1) < 0.03
assert abs(R_u2 / R_g - 1) < 0.05

# ---- other neglected effects, rough silicon values, SI units inside
N = 7e19                        # donors per cm^3
barrier = 0.65                  # band bending in V
eps_r = 11.7
eps = eps_r * sc.epsilon_0
N_si = N * 1e6
w_dep = np.sqrt(2 * eps * barrier / (sc.e * N_si)) * 100
field = 2 * barrier / w_dep / 1e6
mobility = 1 / (sc.e * N * Rs * thick)
blur = 2 * w_dep / p
R_blur = [uniform_resistance((f + s * blur) * g_good + (1 - f - s * blur) * g_bad)
          for s in (1, -1)]
E00 = [1e3 * sc.hbar / 2 * np.sqrt(N_si / (m * sc.m_e * eps)) for m in (0.19, 0.98)]
m_dos = (0.98 * 0.19 ** 2) ** (1 / 3) * sc.m_e
E_F = 1e3 * sc.hbar ** 2 * (3 * np.pi ** 2 * N_si / 6) ** (2 / 3) / (2 * m_dos) / sc.e
current = 1e-4
kT = 1e3 * sc.k * 300 / sc.e
R_metal_sheet = 0.05
metal_bound = R_metal_sheet * d / W

print(f"Sheet resistance {Rs:.0f} ohm/sq; width {W/NM:.0f} nm; length {d/NM:.0f} nm")
print(f"Period {p/NM:.0f} nm; good-stripe area fraction {f:.2f}")
print(f"rho_c good {rho_good:.1e}, bad {rho_bad:.1e} ohm cm2")
print(f"Mean conductance <g> = {g_mean:.3e} S/cm2")
print(f"1/<g> = {1/g_mean:.3e} ohm cm2; mean rho_c = {rho_mean:.3e} ohm cm2")
print(f"Transfer length from <g> {L/NM:.0f} nm; from mean rho_c {L_wrong/NM:.0f} nm")
print(f"p/L = {p/L:.4f}; d/L = {d/L:.3f}")
print(f"R uniform with <g>: {R_g:.3f} ohm")
print(f"R uniform with mean rho_c: {R_rho:.3f} ohm")
print(f"R striped exact, good first: {R_good_first:.3f} ohm")
print(f"R striped exact, bad first: {R_bad_first:.3f} ohm")
print(f"R edge-corrected, good first: {edge_corrected(g_good, g_bad, p):.3f} ohm")
print(f"R edge-corrected, bad first: {R_bad_formula:.3f} ohm")
print(f"Swing Delta (good first) = {swing(g_good, g_bad, f):.4f}")
print(f"Extracted rho_c, good first: {extracted_rho(R_good_first):.3e} ohm cm2")
print(f"Extracted rho_c, bad first: {extracted_rho(R_bad_first):.3e} ohm cm2")
print(f"Voltage drop over first period {100*drop:.2f} %, bound {100*drop_bound:.2f} %")
print(f"Good-stripe current share, first period: {100*share_first:.2f} %")
print(f"Good-stripe share, whole contact: {100*share_all:.2f} %")
print(f"Good-stripe share, formula: {100*share_formula:.2f} %")
print(f"Identity: Y-Y0 direct {difference:.4e}, integral {identity:.4e} S/cm")
print("Good first: period nm, R ohm, error % vs <g>, error % after edge term")
for period, R, e1, e2 in scan:
    print(f"  {period/NM:5.0f}  {R:.4f}  {100*e1:.3f}  {100*e2:.4f}")
print(f"Decay: 1-(mu L)^2 exact {decay_shift:.3e}, formula {decay_formula:.3e}")
print(f"Insulating bad stripes, good fraction 0.20: R = {R_ins:.3f} ohm")
print(f"  uniform with <g>: {R_ins_g:.3f} ohm")
print(f"Wide stripes ({wide/2/NM:.0f} nm each), good first: {R_wide_good:.3f} ohm")
print(f"Wide stripes, bad first: {R_wide_bad:.3f} ohm")
print(f"Layer {thick/NM:.0f} nm thick, 2D, striped good first: {R_s2:.4f} ohm")
print(f"Layer 2D, uniform <g>: {R_u2:.4f} ohm")
print(f"Largest 2D mesh shift (5 to 2.5 nm): {mesh_shift:.1e} ohm")
print(f"Rough doping {N:.1e} cm-3; implied mobility {mobility:.0f} cm2/Vs")
print(f"Band bending {barrier:.2f} V; depletion width {w_dep/NM:.2f} nm")
print(f"Peak barrier field {field:.1f} MV/cm")
print(f"R if edges move by depletion width: {R_blur[0]:.2f} to {R_blur[1]:.2f} ohm")
print(f"Metal sheet {R_metal_sheet:.2f} ohm/sq adds at most {metal_bound:.3f} ohm")
print(f"Contact voltage at {current*1e3:.1f} mA: {1e3*current*R_good_first:.2f} mV")
print(f"Thermal voltage at 300 K: {kT:.1f} mV")
print(f"Tunnelling energy E00, mass 0.19 / 0.98: {E00[0]:.0f} / {E00[1]:.0f} meV")
print(f"Fermi energy above band edge (parabolic, 0 K): {E_F:.0f} meV")
print(f"p/L if sheet resistance rises 20 %: {p/L*np.sqrt(1.2):.4f}")
print("verified")
```

Printed output:

```
Sheet resistance 100 ohm/sq; width 10000 nm; length 5000 nm
Period 100 nm; good-stripe area fraction 0.50
rho_c good 1.0e-06, bad 1.0e-05 ohm cm2
Mean conductance <g> = 5.500e+05 S/cm2
1/<g> = 1.818e-06 ohm cm2; mean rho_c = 5.500e-06 ohm cm2
Transfer length from <g> 1348 nm; from mean rho_c 2345 nm
p/L = 0.0742; d/L = 3.708
R uniform with <g>: 13.500 ohm
R uniform with mean rho_c: 24.121 ohm
R striped exact, good first: 13.299 ohm
R striped exact, bad first: 13.708 ohm
R edge-corrected, good first: 13.296 ohm
R edge-corrected, bad first: 13.705 ohm
Swing Delta (good first) = 0.4091
Extracted rho_c, good first: 1.765e-06 ohm cm2
Extracted rho_c, bad first: 1.874e-06 ohm cm2
Voltage drop over first period 7.14 %, bound 7.52 %
Good-stripe current share, first period: 91.21 %
Good-stripe share, whole contact: 91.19 %
Good-stripe share, formula: 90.91 %
Identity: Y-Y0 direct 1.1188e+00, integral 1.1189e+00 S/cm
Good first: period nm, R ohm, error % vs <g>, error % after edge term
    200  13.1059  -2.921  0.1126
    100  13.2993  -1.488  0.0275
     50  13.3989  -0.751  0.0068
     25  13.4493  -0.377  0.0017
Decay: 1-(mu L)^2 exact 7.666e-05, formula 7.670e-05
Insulating bad stripes, good fraction 0.20: R = 22.482 ohm
  uniform with <g>: 22.877 ohm
Wide stripes (20000 nm each), good first: 10.000 ohm
Wide stripes, bad first: 31.623 ohm
Layer 100 nm thick, 2D, striped good first: 13.3147 ohm
Layer 2D, uniform <g>: 13.5125 ohm
Largest 2D mesh shift (5 to 2.5 nm): 1.3e-04 ohm
Rough doping 7.0e+19 cm-3; implied mobility 89 cm2/Vs
Band bending 0.65 V; depletion width 3.47 nm
Peak barrier field 3.8 MV/cm
R if edges move by depletion width: 12.79 to 14.35 ohm
Metal sheet 0.05 ohm/sq adds at most 0.025 ohm
Contact voltage at 0.1 mA: 1.33 mV
Thermal voltage at 300 K: 25.9 mV
Tunnelling energy E00, mass 0.19 / 0.98: 104 / 46 meV
Fermi energy above band edge (parabolic, 0 K): 57 meV
p/L if sheet resistance rises 20 %: 0.0812
verified
```
